# Output admittance of a transistor with one drain-responsive trap: a numerical check

```python
"""Output admittance of a transistor with one drain-responsive trap.

Result under test, for a small drain signal exp(+j w t) and a fixed gate:
    Y(w) = g_inf - dg/(1 + j w tau),   dg = g_inf - g_0,
so the trap part of Im Y peaks at w = 1/tau with the value dg/2.
g_0: static conductance at fixed channel temperature;
g_inf: conductance with frozen traps at the same temperature;
tau: relaxation time of the filled trap fraction f at the bias point.
The formula is compared with time integration of the nonlinear trap equation.
Currents and conductances are per mm of gate width; other units are SI unless noted.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

q, kB, hbar, h = const.e, const.k, const.hbar, const.h
mass = 0.20 * const.m_e          # electron mass in GaN, rough
trap_depth = 0.57                # eV below the conduction band
cross_section = 1e-19            # m^2
trap_sheet = 5e15                # active traps per m^2
barrier = 20e-9                  # gate-to-channel distance, m
eps = 9.0 * const.epsilon_0
V_bias = 20.0                    # V
V_fill = 8.0                     # drain voltage per e-fold of free density, V
n_ref = 3e16                     # free density at V_bias for empty traps, m^-3,
                                 # taken as independent of temperature
gamma = 1.0                      # reduction of ln(density) by full filling
gate_drive = 0.25                # gate voltage above bare threshold, V
drain_coupling = 0.01            # direct threshold lowering per drain volt
velocity = 1.0e5                 # m/s
V_smooth = 2.0                   # V, smoothing voltage of the current law
T_base = 350.0                   # K
R_thermal = 5.0                  # K mm/W
tau_thermal = 1e-5               # s
current_loss = 0.002             # fractional current loss per K
L_gate, L_drift = 0.25e-6, 2.0e-6
C_drain = 0.3e-12                # F/mm
R_source, R_drain = 0.4, 1.0     # ohm mm
log_spread = 0.5                 # standard deviation of ln(tau)
breakdown_field = 3.3e8          # V/m, rough

C_gate = eps / barrier
V_shift = q * trap_sheet / C_gate    # threshold shift for full traps


def band_density(T):
    return 2 * (2 * math.pi * mass * kB * T / h**2)**1.5


def thermal_speed(T):
    return math.sqrt(8 * kB * T / (math.pi * mass))


def emission(T):
    return (cross_section * thermal_speed(T) * band_density(T)
            * math.exp(-trap_depth * q / (kB * T)))


def free_density(f, V, v_fill=V_fill):
    return n_ref * math.exp((V - V_bias) / v_fill - gamma * f)


def capture(f, V, T, v_fill=V_fill):
    return cross_section * thermal_speed(T) * free_density(f, V, v_fill)


def trap_rate(f, V, T, v_fill=V_fill):
    return capture(f, V, T, v_fill) * (1 - f) - emission(T) * f


def current(f, V, T, gate_step=0.0):
    over = gate_drive + gate_step + drain_coupling * V - V_shift * f
    return (C_gate * velocity * 1e-3 * over**2 / (over + V_smooth)
            * (1 - current_loss * (T - T_base)))


def filling(V, T, v_fill=V_fill):
    return brentq(lambda f: trap_rate(f, V, T, v_fill), 0, 1,
                  xtol=1e-15, rtol=1e-14)


def operating_point(V, base=T_base):
    def excess(T):
        return T - base - R_thermal * V * current(filling(V, T), V, T)
    T = brentq(excess, base, base + 100, xtol=1e-11, rtol=1e-14)
    return filling(V, T), T


def relaxation_rate(f, V, T):
    c = capture(f, V, T)
    return c + emission(T) + gamma * c * (1 - f)


f0, T0 = operating_point(V_bias)
I0 = current(f0, V_bias, T0)
tau = 1 / relaxation_rate(f0, V_bias, T0)
dV = 0.01
g_inf = (current(f0, V_bias + dV, T0) - current(f0, V_bias - dV, T0)) / (2*dV)


def static_conductance(v_fill):
    hi = current(filling(V_bias + dV, T0, v_fill), V_bias + dV, T0)
    lo = current(filling(V_bias - dV, T0, v_fill), V_bias - dV, T0)
    return (hi - lo) / (2 * dV)


g_0 = static_conductance(V_fill)
dg = g_inf - g_0
gm = (current(f0, V_bias, T0, 1e-4) - current(f0, V_bias, T0, -1e-4)) / 2e-4
df_dV = tau * capture(f0, V_bias, T0) * (1 - f0) / V_fill
assert abs(gm * V_shift * df_dV / dg - 1) < 1e-4


def formula(x):
    return g_inf - dg / (1 + 1j * x)


def simulated(x, v_fill=V_fill, amplitude=0.02):
    """Fundamental of the current under a sinusoidal drain; x = w tau."""
    period = 2 * math.pi / x
    start = math.ceil(18 / period) * period
    samples = start + period * np.arange(128) / 128

    def slope(s, y):
        V = V_bias + amplitude * math.cos(x * s)
        return [tau * trap_rate(y[0], V, T0, v_fill)]
    run = solve_ivp(slope, (0, start + period), [f0], method="DOP853",
                    t_eval=samples, rtol=1e-10, atol=1e-13,
                    max_step=min(period / 20, 0.5))
    V = V_bias + amplitude * np.cos(x * samples)
    wave = current(run.y[0], V, T0)
    return 2 * np.mean(wave * np.exp(-1j * x * samples)) / amplitude


# Frequency dependence, including the half-height points of the peak
half_low, half_high = 2 - math.sqrt(3), 2 + math.sqrt(3)
table = []
for x in (0.1, half_low, 1.0, half_high, 30.0):
    Y = simulated(x)
    assert abs(Y - formula(x)) < 3e-4 * abs(dg)
    table.append((x, Y, formula(x)))
assert abs(table[1][1].imag / (dg / 4) - 1) < 1e-3
assert abs(table[3][1].imag / (dg / 4) - 1) < 1e-3
assert abs(table[2][1].real / ((g_0 + g_inf) / 2) - 1) < 1e-3

# Peak position and height found from the simulation alone
best = minimize_scalar(lambda u: -simulated(math.exp(u)).imag / abs(dg),
                       bounds=(-1.0, 1.2), method="bounded",
                       options={"xatol": 1e-4})
x_peak, peak = math.exp(best.x), -best.fun * abs(dg)
assert abs(x_peak - 1) < 3e-3
assert abs(peak / (dg / 2) - 1) < 1e-3

# Free relaxation of a small excess filling gives the same lifetime
free = solve_ivp(lambda s, y: [tau * trap_rate(y[0], V_bias, T0)], (0, 2),
                 [f0 + 1e-4], method="DOP853", rtol=1e-11, atol=1e-14)
tau_free = 2 * tau / math.log(1e-4 / (free.y[0, -1] - f0))
assert abs(tau_free / tau - 1) < 1e-3

# A trap emptied by rising drain voltage gives a negative peak
dg_opposite = g_inf - static_conductance(-V_fill)
Y_opposite = simulated(1.0, v_fill=-V_fill)
assert dg_opposite < 0
assert abs(Y_opposite.imag / (dg_opposite / 2) - 1) < 1e-3

# Ordinary capacitance removes the local maximum beyond dg tau / 8
grid = np.linspace(0.1, 10, 200001)
for ratio, has_maximum in ((0.124, True), (0.126, False)):
    total = grid / (1 + grid**2) + ratio * grid
    assert bool(np.any(np.diff(total) < 0)) == has_maximum
cap_ratio = C_drain / (dg * tau)

# Spread of lifetimes: lower peak, same area over ln(w)
z = np.linspace(-8, 8, 801)
weights = np.exp(-z**2 / 2)
weights /= weights.sum()
log_w = np.linspace(-30, 30, 3001)
spread = np.zeros_like(log_w)
for zi, wi in zip(z, weights):
    spread += wi * 0.5 / np.cosh(log_w + log_spread * zi)
area = spread.sum() * (log_w[1] - log_w[0])
assert abs(area - math.pi / 2) < 1e-6
assert spread.max() < 0.5
spread_factor = 2 * spread.max()


# Access resistances leave a single pole
def external(x):
    Y = formula(x)
    return Y / (1 + gm * R_source + Y * (R_source + R_drain))


dg_ext = (external(1e9) - external(0)).real
ext = minimize_scalar(lambda u: -external(math.exp(u)).imag / dg,
                      bounds=(-1, 1), method="bounded",
                      options={"xatol": 1e-8})
assert abs(-ext.fun * dg / (dg_ext / 2) - 1) < 1e-6


# Self-heating coupled to the trap: two linearized state equations
def state_rates(f, T, V):
    heat = R_thermal * V * current(f, V, T) - (T - T_base)
    return np.array([trap_rate(f, V, T), heat / tau_thermal])


def central(function, index, step):
    up, down = [f0, T0, V_bias], [f0, T0, V_bias]
    up[index] += step
    down[index] -= step
    return (function(*up) - function(*down)) / (2 * step)


def current_of_state(f, T, V):
    return current(f, V, T)


A = np.column_stack([central(state_rates, 0, 1e-5),
                     central(state_rates, 1, 1e-3)])
B = central(state_rates, 2, 1e-3)
C_row = np.array([central(current_of_state, 0, 1e-5),
                  central(current_of_state, 1, 1e-3)])
D = central(current_of_state, 2, 1e-3)


def heated(w):
    return D + C_row @ np.linalg.solve(1j * w * np.eye(2) - A, B)


steady = []
for V in (V_bias + dV, V_bias - dV):
    f_v, T_v = operating_point(V)
    steady.append(current(f_v, V, T_v))
g_0_heated = (steady[0] - steady[1]) / (2 * dV)
assert abs(heated(0.0).real / g_0_heated - 1) < 1e-3
hot = minimize_scalar(lambda u: -heated(math.exp(u) / tau).imag / dg,
                      bounds=(-1, 1), method="bounded",
                      options={"xatol": 1e-7})

# Sizes of some other neglected effects
f_warm, T_warm = operating_point(V_bias, T_base + 10)
freq = 1 / (2 * math.pi * tau)
freq_warm = relaxation_rate(f_warm, V_bias, T_warm) / (2 * math.pi)
trap_displacement = q * trap_sheet * L_gate * 1e-3 * df_dV / tau
large = simulated(1.0, amplitude=2.0).imag / (dg / 2)
field = V_bias / L_drift
tunnel_time = hbar / (2 * kB * T0)
field_scale = math.sqrt(3 * mass * hbar / (q**2 * tunnel_time**3))
tunnel_factor = math.exp((field / field_scale)**2)

mS = 1e3
print(f"trap depth {trap_depth:.2f} eV, cross-section {cross_section*1e4:.1e} cm2")
print(f"trap sheet density {trap_sheet*1e-4:.1e} cm-2, barrier {barrier*1e9:.0f} nm")
print(f"relative permittivity {eps/const.epsilon_0:.1f}, mass {mass/const.m_e:.2f} m_e")
print(f"drain bias {V_bias:.0f} V, filling voltage {V_fill:.0f} V, gamma {gamma:.1f}")
print(f"reference free density {n_ref*1e-6:.1e} cm-3")
print(f"gate drive {gate_drive:.2f} V, drain coupling {drain_coupling:.3f} V/V")
print(f"velocity {velocity*100:.1e} cm/s, smoothing voltage {V_smooth:.1f} V")
print(f"baseplate {T_base:.0f} K, thermal resistance {R_thermal:.1f} K mm/W")
print(f"thermal time {tau_thermal*1e6:.0f} us, current loss {current_loss*100:.1f} %/K")
print(f"channel temperature {T0:.2f} K")
print(f"drain current {I0*1e3:.3f} mA/mm, transconductance {gm*mS:.2f} mS/mm")
print(f"full-trap threshold shift {V_shift:.4f} V")
print(f"filled fraction {f0:.4f}, its drain slope {df_dV:.5f} 1/V")
print(f"emission rate {emission(T0):.1f} 1/s")
print(f"capture rate {capture(f0, V_bias, T0):.1f} 1/s")
print(f"feedback rate {gamma*capture(f0, V_bias, T0)*(1-f0):.1f} 1/s")
print(f"total relaxation rate {1/tau:.1f} 1/s")
print(f"lifetime {tau*1e3:.4f} ms, from free relaxation {tau_free*1e3:.4f} ms")
print(f"static conductance g_0 {g_0*mS:.4f} mS/mm")
print(f"frozen-trap conductance g_inf {g_inf*mS:.4f} mS/mm")
print(f"dispersion dg {dg*mS:.4f} mS/mm, half of it {dg/2*mS:.4f} mS/mm")
print("w*tau | simulated Re, Im | formula Re, Im (mS/mm)")
for x, Y, Z in table:
    print(f"{x:7.4f} | {Y.real*mS:.4f}, {Y.imag*mS:.4f}"
          f" | {Z.real*mS:.4f}, {Z.imag*mS:.4f}")
print(f"simulated peak: w*tau {x_peak:.4f}, height {peak*mS:.4f} mS/mm")
print(f"peak frequency 1/(2 pi tau) {freq:.1f} Hz")
print(f"frequency from emission alone {emission(T0)/(2*math.pi):.1f} Hz")
print(f"opposite trap: dg {dg_opposite*mS:.4f}, Im Y at w*tau=1 "
      f"{Y_opposite.imag*mS:.4f} mS/mm")
print(f"with self-heating: peak {-hot.fun*dg*mS:.4f} mS/mm at "
      f"{math.exp(hot.x)*freq:.1f} Hz")
print(f"static conductance with self-heating {g_0_heated*mS:.4f} mS/mm")
print(f"baseplate 10 K warmer: peak frequency {freq_warm:.1f} Hz")
print(f"ln(tau) spread {log_spread:.1f}: peak times {spread_factor:.3f}")
print(f"access resistances {R_source:.1f} and {R_drain:.1f} ohm mm: "
      f"dispersion times {dg_ext/dg:.4f}")
print(f"access resistances: peak frequency times {math.exp(ext.x):.5f}")
print(f"drain capacitance {C_drain*1e12:.1f} pF/mm, C/(dg tau) {cap_ratio:.1e}")
print(f"capacitance limit dg tau/8 {dg*tau/8*1e9:.1f} nF/mm")
print(f"trap displacement part / dg, at most "
      f"{trap_displacement/dg:.1e}")
print(f"drain amplitude 2 V: peak-frequency Im Y times {large:.4f}")
print(f"gate length {L_gate*1e6:.2f} um, drift length {L_drift*1e6:.1f} um")
print(f"mean drift field {field*1e-8:.3f} MV/cm, "
      f"over rough breakdown field {field/breakdown_field:.3f}")
print(f"trap without Coulomb well: tunnelling estimate, emission times {tunnel_factor:.3f} at mean field")
print(f"field for a factor e in the same estimate {field_scale*1e-8:.2f} MV/cm")
print(f"free density / band density "
      f"{free_density(f0, V_bias)/band_density(T0):.1e}")
print("verified")
```

It prints:

```
trap depth 0.57 eV, cross-section 1.0e-15 cm2
trap sheet density 5.0e+11 cm-2, barrier 20 nm
relative permittivity 9.0, mass 0.20 m_e
drain bias 20 V, filling voltage 8 V, gamma 1.0
reference free density 3.0e+10 cm-3
gate drive 0.25 V, drain coupling 0.010 V/V
velocity 1.0e+07 cm/s, smoothing voltage 2.0 V
baseplate 350 K, thermal resistance 5.0 K mm/W
thermal time 10 us, current loss 0.2 %/K
channel temperature 352.10 K
drain current 20.998 mA/mm, transconductance 110.09 mS/mm
full-trap threshold shift 0.2011 V
filled fraction 0.4831, its drain slope 0.02498 1/V
emission rate 516.2 1/s
capture rate 482.4 1/s
feedback rate 249.4 1/s
total relaxation rate 1248.0 1/s
lifetime 0.8013 ms, from free relaxation 0.8013 ms
static conductance g_0 0.5480 mS/mm
frozen-trap conductance g_inf 1.1009 mS/mm
dispersion dg 0.5528 mS/mm, half of it 0.2764 mS/mm
w*tau | simulated Re, Im | formula Re, Im (mS/mm)
 0.1000 | 0.5535, 0.0547 | 0.5535, 0.0547
 0.2679 | 0.5851, 0.1382 | 0.5851, 0.1382
 1.0000 | 0.8244, 0.2764 | 0.8244, 0.2764
 3.7321 | 1.0638, 0.1382 | 1.0638, 0.1382
30.0000 | 1.1002, 0.0184 | 1.1002, 0.0184
simulated peak: w*tau 1.0000, height 0.2764 mS/mm
peak frequency 1/(2 pi tau) 198.6 Hz
frequency from emission alone 82.2 Hz
opposite trap: dg -0.5528, Im Y at w*tau=1 -0.2764 mS/mm
with self-heating: peak 0.2543 mS/mm at 193.6 Hz
static conductance with self-heating 0.5827 mS/mm
baseplate 10 K warmer: peak frequency 289.6 Hz
ln(tau) spread 0.5: peak times 0.902
access resistances 0.4 and 1.0 ohm mm: dispersion times 0.9557
access resistances: peak frequency times 0.99926
drain capacitance 0.3 pF/mm, C/(dg tau) 6.8e-07
capacitance limit dg tau/8 55.4 nF/mm
trap displacement part / dg, at most 1.1e-08
drain amplitude 2 V: peak-frequency Im Y times 0.9957
gate length 0.25 um, drift length 2.0 um
mean drift field 0.100 MV/cm, over rough breakdown field 0.030
trap without Coulomb well: tunnelling estimate, emission times 1.058 at mean field
field for a factor e in the same estimate 0.42 MV/cm
free density / band density 6.5e-09
verified
```
